# Step-like onset of tunnelling between parallel two-dimensional electron and hole subbands: verification in Python

```python
"""Step-like onset of tunnelling between parallel 2D hole and electron subbands.

Result under test (atomic units): J = g * mu * |M|^2 * theta(overlap)
  J       charge magnitude transferred per area and time
  g       number of spin states, each with one partner (2)
  mu      reduced in-plane mass, 1/mu = 1/m_e + 1/m_h
  M       coupling energy of two states with equal in-plane momentum
  overlap valence subband top minus conduction subband bottom
Also tested: elliptical masses, momentum-dependent M, coherent time evolution,
steady state with refilling and draining contacts, and the tunnelling exponent.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import j0

SPIN = 2


def reduced(m_a, m_b):
    return m_a * m_b / (m_a + m_b)


# ---------- golden rule as an explicit sum over momenta of a finite box ----------
def lattice_rate(overlap, m_e, m_h, coupling, box=800.0, width=0.02):
    """Golden-rule sum with the delta function replaced by a narrow Gaussian."""
    k = 2 * np.pi / box * np.arange(-170, 171)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    e_cond = kx**2 / (2 * m_e[0]) + ky**2 / (2 * m_e[1])
    e_val = overlap - kx**2 / (2 * m_h[0]) - ky**2 / (2 * m_h[1])
    delta = np.exp(-0.5 * ((e_cond - e_val) / width)**2)
    delta /= width * np.sqrt(2 * np.pi)
    m2 = np.abs(coupling(np.hypot(kx, ky)))**2
    return SPIN * 2 * np.pi * np.sum(m2 * delta) / box**2


def constant_coupling(k):
    return 0.01 + 0 * k


def linear_coupling(k):
    return 0.01 * k


iso_e, iso_h = (0.4, 0.4), (0.6, 0.6)
mu_iso = reduced(0.4, 0.6)
lattice_ratios = []
for gap_overlap in (0.3, 0.6, 1.0):
    ratio = lattice_rate(gap_overlap, iso_e, iso_h, constant_coupling) \
        / (SPIN * mu_iso * 0.01**2)
    lattice_ratios.append(ratio)
    assert abs(ratio - 1) < 2e-3
    linear = lattice_rate(gap_overlap, iso_e, iso_h, linear_coupling)
    expected = SPIN * mu_iso * 0.01**2 * 2 * mu_iso * gap_overlap
    assert abs(linear / expected - 1) < 2e-3
below = lattice_rate(-0.2, iso_e, iso_h, constant_coupling)
assert below < 1e-12

ell_e, ell_h = (0.3, 0.6), (0.5, 1.1)
mu_ell = np.sqrt(reduced(0.3, 0.5) * reduced(0.6, 1.1))
ratio_ell = lattice_rate(1.0, ell_e, ell_h, constant_coupling) \
    / (SPIN * mu_ell * 0.01**2)
assert abs(ratio_ell - 1) < 2e-3


# ---------- coherent evolution of all momentum pairs, by diagonalization ----------
def transferred_density(time, overlap, m_e, m_h, coupling, e_max=40.0):
    mu = reduced(m_e, m_h)
    dk = 5e-4
    k = np.arange(0.5 * dk, np.sqrt(2 * mu * e_max), dk)
    h = np.zeros((k.size, 2, 2))
    h[:, 0, 0] = overlap - k**2 / (2 * m_h)
    h[:, 1, 1] = k**2 / (2 * m_e)
    h[:, 0, 1] = h[:, 1, 0] = coupling
    energy, vec = np.linalg.eigh(h)
    amplitude = np.sum(vec[:, 1, :] * np.exp(-1j * energy * time)
                       * vec[:, 0, :], axis=1)
    return SPIN * np.sum(k * np.abs(amplitude)**2) * dk / (2 * np.pi)


coherent = {}
for time in (10.0, 50.0):
    moved = transferred_density(time, 20.0, 1.0, 1.0, 0.02)
    golden = SPIN * 0.5 * 0.02**2 * time
    bessel = SPIN * 0.5 * 0.02**2 * quad(lambda s: j0(0.04 * s), 0, time)[0]
    # finite overlap and energy cut-off drop tails worth up to 0.4 percent of the total
    assert abs(moved / bessel - 1) < 5e-3
    coherent[time] = moved / golden
assert coherent[50.0] < 0.8 < 0.95 < coherent[10.0]


# ---------- steady state with contacts: solve the open two-state equations ----------
def broadened_factor(overlap, coupling, fill, drain):
    """Derived current divided by SPIN*mu*M^2."""
    eta = 0.5 * (fill + drain)
    eta_eff = eta * np.sqrt(1 + 4 * coupling**2 / (fill * drain))
    return eta / eta_eff * (0.5 + np.arctan(overlap / eta_eff) / np.pi)


def open_system_factor(overlap, coupling, fill, drain):
    """Same quantity from the stationary one-particle density matrix."""
    scale = fill + drain
    low, high = -np.arctan(overlap / scale), np.pi / 2
    nodes, weights = np.polynomial.legendre.leggauss(200)
    angle = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    total = 0.0
    source = np.array([fill, 0, 0, 0], dtype=complex)
    for theta, weight in zip(angle, weights):
        h = np.array([[0, coupling], [coupling, scale * np.tan(theta)]])
        a = 1j * h + np.diag([fill, drain]) / 2
        lhs = np.kron(a, np.eye(2)) + np.kron(np.eye(2), a.conj())
        density = np.linalg.solve(lhs, source).reshape(2, 2)
        flow = drain * density[1, 1].real
        total += weight * flow * scale / np.cos(theta)**2
    return total * 0.5 * (high - low) / (2 * np.pi * coupling**2)


for case in ((5.0, 0.1, 1.0, 1.0), (-2.0, 0.4, 0.5, 1.3),
             (0.0, 0.7, 0.6, 0.9), (3.0, 1.0, 0.4, 1.5)):
    assert abs(open_system_factor(*case) / broadened_factor(*case) - 1) < 1e-4

# ---------- rough link between tunnelling exponent and coupling ----------
# double oscillator, unit frequency: half splitting against exp(-action)/(2 pi)
half_distance, step = 3.0, 0.01
x = np.arange(-900, 901) * step
potential = 0.5 * (np.abs(x) - half_distance)**2
levels = eigh_tridiagonal(1 / step**2 + potential,
                          np.full(x.size - 1, -0.5 / step**2),
                          eigvals_only=True, select="i", select_range=(0, 1))
action = 2 * quad(lambda y: np.sqrt(y * y - 1), 1, half_distance)[0]
wkb_ratio = 0.5 * (levels[1] - levels[0]) / (np.exp(-action) / (2 * np.pi))
assert 0.8 < wkb_ratio < 1.25

# ---------- worked example: rough InGaAs-like electron-hole bilayer ----------
gap, bulk_mass = 0.75, 0.04            # eV, free-electron masses
m_e, m_h = 0.05, 0.10                  # in-plane masses of assumed parabolic subbands
field = 0.06                           # V/nm
spacing = 0.10                         # eV, assumed; confinement by the field alone gives about 0.22
M = 0.2e-3                             # eV
fill = drain = 2e-3                    # eV
overlap = 10e-3                        # eV
length = 50.0                          # nm
bias, temperature = 0.3, 300.0         # V, K
monolayer, phonon = 0.3, 0.035         # nm, eV

q, hbar, m0 = const.e, const.hbar, const.m_e
h2m = hbar**2 / m0 / q * 1e18          # eV nm^2
mu = reduced(m_e, m_h)
J_si = q * SPIN * mu * m0 * (M * q)**2 / hbar**3
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
J_au = SPIN * mu * (M * q / hartree)**2
assert abs(J_au * q * hartree / hbar / bohr**2 / J_si - 1) < 1e-6
J_um = J_si * 1e-6                     # microampere per square micrometre

k_cross = np.sqrt(2 * mu * overlap / h2m)
speed_e = hbar * k_cross * 1e9 / (m_e * m0)
speed_h = hbar * k_cross * 1e9 / (m_h * m0)
width_e = hbar * speed_e / (length * 1e-9) / q
width_h = hbar * speed_h / (length * 1e-9) / q

velocity = np.sqrt(gap * h2m / (2 * bulk_mass))     # hbar*v in eV nm


def exponent(k):
    """Twice the integral of the decay constant through the two-band barrier."""
    half_gap = np.sqrt((gap / 2)**2 + (velocity * k)**2)
    turn = half_gap / field
    return 2 * quad(lambda z: np.sqrt(max(half_gap**2 - (field * z)**2, 0.0))
                    / velocity, -turn, turn)[0]


S0, Sk = exponent(0.0), exponent(k_cross)
assert abs(S0 / (np.pi * (gap / 2)**2 / (velocity * field)) - 1) < 1e-6
decay_overlap = field * h2m / (2 * np.pi * mu * velocity)
m2_fall = np.exp(S0 - Sk)
assert abs(m2_fall / np.exp(-overlap / decay_overlap) - 1) < 1e-5
M_rough = spacing / (2 * np.pi) * np.exp(-S0 / 2)

kT = const.k * temperature / q


def fermi(energy):
    return 1 / (np.exp(energy / kT) + 1)


# crossing energy taken at the middle of the bias window
thermal = fermi(-bias / 2) - fermi(bias / 2)


def band(k):
    return np.sqrt((gap / 2)**2 + (velocity * k)**2) - gap / 2


def slope_mass(k, dk=1e-4):
    return k * h2m * 2 * dk / (band(k + dk) - band(k - dk))


e_kin = overlap * mu / m_e
k_np = np.sqrt((e_kin + gap / 2)**2 - (gap / 2)**2) / velocity
mass_rise = slope_mass(k_np) / bulk_mass
assert abs(mass_rise - (1 + 2 * e_kin / gap)) < 1e-5
aniso = np.sqrt(1.2 * 0.8)

# squared coupling of s orbital to heavy and light holes; rows: two spins
heavy = np.array([[1, 1j, 0], [0, 0, 0]]) / np.sqrt(2)
light = np.array([[0, 0, np.sqrt(2 / 3)],
                  [-1 / np.sqrt(6), -1j / np.sqrt(6), 0]])
kappa = gap / (2 * velocity)
wave = np.array([k_cross, 0, 1j * kappa])
hh_ratio = np.sum(abs(heavy @ wave)**2) / np.sum(abs(light @ wave)**2)
wave_zero = np.array([0, 0, 1j * kappa])
assert np.sum(abs(heavy @ wave_zero)**2) < 1e-15 < np.sum(abs(light @ wave_zero)**2)

print("TESTS (atomic units)")
print("lattice sum / step formula, overlap 0.3, 0.6, 1.0:",
      " ".join(f"{r:.5f}" for r in lattice_ratios))
print(f"lattice sum / formula, elliptical masses: {ratio_ell:.5f}")
print(f"coherent transfer / golden rule at 2Mt = 0.4: {coherent[10.0]:.4f}")
print(f"coherent transfer / golden rule at 2Mt = 2.0: {coherent[50.0]:.4f}")
print(f"double-well coupling / rough exponent rule: {wkb_ratio:.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"gap {gap:.2f} eV, bulk electron mass {bulk_mass:.2f} m0")
print(f"in-plane masses: electron {m_e:.2f}, hole {m_h:.2f} m0")
print(f"field {field * 10:.1f} MV/cm, subband spacing {spacing:.2f} eV")
print(f"coupling M {M * 1e3:.2f} meV, overlap {overlap * 1e3:.0f} meV")
print(f"fill and drain widths {fill * 1e3:.1f} meV each")
print(f"gate length {length:.0f} nm, bias {bias:.1f} V, T {temperature:.0f} K")
print("STEP")
print(f"reduced mass {mu:.5f} m0")
print(f"plateau current density {J_au:.4e} atomic units")
print(f"plateau current density {J_um:.3f} uA/um^2 = {J_si * 1e-4:.1f} A/cm^2")
print(f"current per gate width {J_um * length * 1e-3:.4f} uA/um")
print(f"crossing wave number {k_cross:.4f} 1/nm")
print("BROADENED ONSET")
for d in (-10, -2, 0, 2, 10):
    f = broadened_factor(d * 1e-3, M, fill, drain)
    print(f"overlap {d:4d} meV: fraction {f:.4f}, J {f * J_um:.3f} uA/um^2")
print(f"plateau reduction by finite M: "
      f"{1 / np.sqrt(1 + 4 * M**2 / (fill * drain)):.4f}")
print(f"hbar/overlap {hbar / (overlap * q) * 1e12:.4f} ps")
print(f"hbar/width {hbar / (fill * q) * 1e12:.4f} ps")
print(f"hbar/(2M) {hbar / (2 * M * q) * 1e12:.4f} ps")
print(f"transit widths: electron {width_e * 1e3:.2f}, hole {width_h * 1e3:.2f} meV")
print("NEGLECTED EFFECTS (rough sizes)")
print(f"hbar times interband velocity {velocity:.4f} eV nm")
print(f"tunnelling exponent at k = 0: {S0:.3f}")
print(f"coupling by rough rule for the assumed spacing {M_rough * 1e3:.3f} meV")
print(f"overlap for 1/e fall of M^2: {decay_overlap * 1e3:.2f} meV")
print(f"M^2 at the overlap / M^2 at k = 0: {m2_fall:.4f}")
print(f"thermal occupation factor {thermal:.4f}")
print(f"electron kinetic energy at crossing {e_kin * 1e3:.2f} meV")
print(f"electron mass rise by nonparabolicity, factor {mass_rise:.4f}")
print(f"reduced mass +20 and -20 percent on two axes, factor {aniso:.4f}")
print(f"heavy/light-hole squared coupling at crossing {hh_ratio:.4f}")
print(f"potential drop over {monolayer:.1f} nm monolayer "
      f"{field * monolayer * 1e3:.1f} meV")
print(f"occupation of {phonon * 1e3:.0f} meV optical phonon "
      f"{1 / np.expm1(phonon / kT):.3f}")
print("verified")
```

Output:

```
TESTS (atomic units)
lattice sum / step formula, overlap 0.3, 0.6, 1.0: 1.00000 1.00000 1.00000
lattice sum / formula, elliptical masses: 1.00000
coherent transfer / golden rule at 2Mt = 0.4: 0.9836
coherent transfer / golden rule at 2Mt = 2.0: 0.7122
double-well coupling / rough exponent rule: 1.096
EXAMPLE INPUTS (rough)
gap 0.75 eV, bulk electron mass 0.04 m0
in-plane masses: electron 0.05, hole 0.10 m0
field 0.6 MV/cm, subband spacing 0.10 eV
coupling M 0.20 meV, overlap 10 meV
fill and drain widths 2.0 meV each
gate length 50 nm, bias 0.3 V, T 300 K
STEP
reduced mass 0.03333 m0
plateau current density 3.6014e-12 atomic units
plateau current density 8.518 uA/um^2 = 851.8 A/cm^2
current per gate width 0.4259 uA/um
crossing wave number 0.0935 1/nm
BROADENED ONSET
overlap  -10 meV: fraction 0.0628, J 0.535 uA/um^2
overlap   -2 meV: fraction 0.2482, J 2.114 uA/um^2
overlap    0 meV: fraction 0.4903, J 4.177 uA/um^2
overlap    2 meV: fraction 0.7324, J 6.239 uA/um^2
overlap   10 meV: fraction 0.9178, J 7.818 uA/um^2
plateau reduction by finite M: 0.9806
hbar/overlap 0.0658 ps
hbar/width 0.3291 ps
hbar/(2M) 1.6455 ps
transit widths: electron 2.85, hole 1.43 meV
NEGLECTED EFFECTS (rough sizes)
hbar times interband velocity 0.8452 eV nm
tunnelling exponent at k = 0: 8.712
coupling by rough rule for the assumed spacing 0.204 meV
overlap for 1/e fall of M^2: 25.83 meV
M^2 at the overlap / M^2 at k = 0: 0.6790
thermal occupation factor 0.9940
electron kinetic energy at crossing 6.67 meV
electron mass rise by nonparabolicity, factor 1.0178
reduced mass +20 and -20 percent on two axes, factor 0.9798
heavy/light-hole squared coupling at crossing 0.0330
potential drop over 0.3 nm monolayer 18.0 meV
occupation of 35 meV optical phonon 0.348
verified
```
